# Static polarizability of a silanol dipole in a threefold torsional potential

## 1. Two barriers, one polarizability

Take an O-H dipole at 300 K, with a component of 1.40 D normal to the Si-O axis about which it turns. Behind a torsional barrier of 30 meV, its classical motion inside the potential wells supplies 5.2 Å³ of in-plane polarizability. Behind a barrier of 400 meV that motion supplies 0.36 Å³. The classical static polarizability is 23.7 Å³ in both cases. The missing part is made up by transfer of population between wells, and the threefold symmetry makes the compensation complete. What the barrier does change is the time needed to reach the static value.

## 2. Model and conventions

The Si-O axis is $z$ and is held fixed. The O-H group is rigid and has azimuth $\phi$, angular momentum $p$ and constant moment of inertia $I$. Its dipole component normal to $z$ has size $\mu_\perp$ and direction $\mathbf n=(\cos\phi,\sin\phi)$. A dipole of total size $\mu$ at angle $\chi$ to the axis has $\mu_\perp=\mu\sin\chi$, and this component, not $\mu$, enters the result. The axial component cannot turn, so it gives no linear orientational response.

The torsional potential and the energy in a field $E$ at azimuth $\theta$ are

$$V(\phi)=\frac{V_3}{2}(1-\cos3\phi),\qquad H=\frac{p^2}{2I}+V(\phi)-\mu_\perp E\cos(\phi-\theta).$$

The minima lie at $0$, $120^\circ$ and $240^\circ$, and $V_3$ is the full barrier height. $E$ is the local field in the plane, which in a dielectric differs from the applied field. I write $\beta=1/(k_BT)$, $b=\beta V_3$ and $x=\beta\mu_\perp E$. Polarizabilities $\alpha$ are quoted as volumes $\alpha/(4\pi\varepsilon_0)$.

"Static" means that the field is held much longer than the time the dipole needs to hop between wells. Electronic polarizability, bending of the axis and interactions between silanols are outside the model.

## 3. The classical result

The momentum factor $\int e^{-\beta p^2/2I}dp$ depends on neither $\phi$ nor $E$, because $I$ is constant. It cancels from every average, leaving

$$\langle n_i\rangle_E=\frac{\int n_i\,e^{-\beta V+\beta\mu_\perp\mathbf E\cdot\mathbf n}\,d\phi}{\int e^{-\beta V+\beta\mu_\perp\mathbf E\cdot\mathbf n}\,d\phi}.$$

Differentiating the numerator with respect to $E_j$ brings down $\beta\mu_\perp n_j$. Differentiating the denominator subtracts the product of means. The polarizability is the derivative of $\mu_\perp\langle n_i\rangle_E$ at zero field:

$$\alpha_{ij}=\beta\mu_\perp^2\left(\langle n_in_j\rangle-\langle n_i\rangle\langle n_j\rangle\right).\tag{1}$$

Let $u=e^{i\phi}$. The zero-field weight is unchanged by $\phi\to\phi+2\pi/3$, so

$$\langle u\rangle=e^{2\pi i/3}\langle u\rangle,\qquad \langle u^2\rangle=e^{4\pi i/3}\langle u^2\rangle.$$

Neither phase factor equals one, hence $\langle u\rangle=\langle u^2\rangle=0$. The first result removes the product of means in (1). The second gives $\langle\cos2\phi\rangle=\langle\sin2\phi\rangle=0$, and therefore

$$\langle\cos^2\phi\rangle=\tfrac12(1+\langle\cos2\phi\rangle)=\tfrac12,\quad \langle\sin^2\phi\rangle=\tfrac12,\quad \langle\sin\phi\cos\phi\rangle=0.$$

The polarizability is isotropic in the plane:

$$\boxed{\alpha_{xx}=\alpha_{yy}=\frac{\mu_\perp^2}{2k_BT},\qquad\alpha_{xy}=0.}\tag{2}$$

No property of $V_3$ was used except that it is finite.

As a test, the mean dipole was integrated numerically in a small field, $x=\pm10^{-3}$, for six barriers from 0 to $60k_BT$ and four field directions. The slope in units of $\beta\mu_\perp^2$ differed from $1/2$ by at most $6.3\times10^{-8}$. That is the finite-step error: the cubic term of Section 6 predicts $x^2/16=6.25\times10^{-8}$.

### What the symmetry supplies

For an arbitrary torsional potential, $n_x^2+n_y^2=1$ turns (1) into

$$\alpha_{xx}+\alpha_{yy}=\beta\mu_\perp^2\left(1-|\langle u\rangle|^2\right).\tag{3}$$

The mean in-plane value is thus $\mu_\perp^2/(2k_BT)$ whenever the dipole has no preferred direction on average. Isotropy needs $\langle u^2\rangle=0$ as well. A twofold potential meets the first condition and fails the second: for $\beta V=-1.5\cos2\phi$ the two responses are 0.798 and 0.202 in units of $\beta\mu_\perp^2$. Their sum is one, but neither is $1/2$.

## 4. Where the barrier is hidden

Divide the circle into three wells centred at $\phi_c=0,2\pi/3,4\pi/3$, and let $m$ be the average of $\cos\phi$ restricted to the well at $\phi=0$. By reflection symmetry the mean of $\mathbf n$ in each well points along its centre and has length $m$.

First freeze the populations at $1/3$ each. Within one well the covariance of $\mathbf n$ has trace $1-m^2$. The anisotropic part of this covariance turns through twice the angle of the well, and $\sum_c e^{2i\phi_c}=0$, so it vanishes when the three wells are averaged. Each in-plane direction receives half the trace:

$$\alpha_{\rm in}=\frac{\beta\mu_\perp^2}{2}(1-m^2).$$

Now let the populations adjust. The partition integral $Z_c$ of a well obeys $d\ln Z_c/dx=m\cos(\phi_c-\theta)$ at $x=0$, and these three derivatives add to zero. To first order, then,

$$p_c=\tfrac13\left[1+xm\cos(\phi_c-\theta)\right].$$

Each well carries a mean component $m\cos(\phi_c-\theta)$ along the field. The added moment is

$$\mu_\perp\sum_c\frac{x}{3}m^2\cos^2(\phi_c-\theta)=\mu_\perp\frac{xm^2}{2},
\qquad \alpha_{\rm hop}=\frac{\beta\mu_\perp^2}{2}m^2.$$

The two parts add to (2), whatever $m$ is. At 30 meV and 300 K the split is only a formal division of the classical average, because more than a quarter of the rotors have energy above the barrier and belong to no well.

For a high barrier, $V\simeq\frac94V_3\phi^2$ near the minimum, so $\langle\phi^2\rangle\simeq2k_BT/(9V_3)$. With $m\simeq1-\langle\phi^2\rangle/2$, the share $1-m^2$ is close to $\langle\phi^2\rangle$, and

$$\alpha_{\rm in}\simeq\frac{\mu_\perp^2}{9V_3}.\tag{4}$$

This is the response of a dipole bound by a spring, and it does not depend on temperature. At 400 meV and 300 K the estimated share is $2(25.85)/(9\times400)=0.0144$, against 0.0153 by integration.

Equation (4) also shows why the order of limits matters. If $V_3\to\infty$ is taken before the long-time limit, hopping never occurs and the polarizability tends to zero. If the long-time limit comes first, it stays at $\mu_\perp^2/(2k_BT)$.

## 5. How long is static?

For barriers well above $k_BT$, the rate of passage over one barrier can be estimated by transition-state theory, which counts every outward crossing as an escape. The equilibrium flux is the thermal mean of the outward angular velocity, with inward motion counted as zero, times the probability density at the barrier top. That mean is $\sqrt{k_BT/(2\pi I)}$, so

$$\Gamma=\sqrt{\frac{k_BT}{2\pi I}}\,\frac{e^{-b}}{\int_{-\pi/3}^{\pi/3}e^{-\beta V}d\phi}.$$

With $I_n$ the modified Bessel functions, the integral is $(2\pi/3)e^{-b/2}I_0(b/2)$. Hence

$$\Gamma=\sqrt{\frac{k_BT}{I}}\;\frac{3}{(2\pi)^{3/2}}\;\frac{e^{-b/2}}{I_0(b/2)}.\tag{5}$$

Each well exchanges population with both neighbours, so

$$\dot p_1=\Gamma(p_2+p_3-2p_1)=\Gamma(1-3p_1).$$

The deviation from $1/3$ decays at the rate $3\Gamma$, and the relaxation time is $\tau=1/(3\Gamma)$. At angular frequency $\omega$, well below that of oscillation in a well, the real part of the polarizability is

$$\alpha'(\omega)\simeq\alpha_{\rm in}+\frac{\alpha_{\rm hop}}{1+\omega^2\tau^2}.\tag{6}$$

The inertia is computed for an assumed O-H length of 0.096 nm and an assumed Si-O-H angle of 117°, with the hydrogen atom as the moving mass. Equation (5) then gives $\tau=1.4$ ps at 100 meV, 46 ps at 200 meV and about 73 ns at 400 meV. The formal value at 30 meV, 0.18 ps, is only a time scale, because that barrier is close to $k_BT$ and distinct hops do not exist.

In a measurement at 1 MHz, the 400 meV case has $\omega\tau=2\pi\times10^6\times7.3\times10^{-8}\approx0.46$. With this classical rate, equation (6) gives $0.36+23.3/1.21\approx20$ Å³, below the static value. The condition $\omega\tau=1$, where the hopping part is halved, falls near 420 meV.

These last figures are rough. The quantum of small oscillation is $\hbar\sqrt{9V_3/(2I)}=3\sqrt{BV_3}$, where $B=\hbar^2/(2I)=2.83$ meV. Near 420 meV it is about 100 meV, four times $k_BT$, so a classical rate is not quantitative. A semiclassical estimate that includes tunnelling and the discrete torsional levels shortens $\tau$ at 400 meV from 73 to about 22 ns. The polarizability at 1 MHz is then about 23 Å³, within 2% of the static value, and $\omega\tau=1$ moves to about 460 meV. Both estimates leave out recrossing and slow exchange of energy with the wall, which lengthen $\tau$ again. For a barrier of $5k_BT$, classical Langevin dynamics with friction rates of 1 and 0.1, in units of $\sqrt{k_BT/I}$, gives about 1.4 and 6 times the transition-state $\tau$. If a factor of 6 multiplied the semiclassical 22 ns at 400 meV, the polarizability at 1 MHz would be only about 14 Å³ (about 3 Å³ if it multiplied the classical 73 ns), so closeness to the static value there is not assured.

## 6. Beyond the linear response

Let $Z(x,\theta)$ be the partition integral in the field divided by its zero-field value. The moment along the field is $\mu_\perp\,\partial\ln Z/\partial x$. The expansion of $\ln Z$ needs the cumulants of $\cos(\phi-\theta)$. The first is zero and the second is $1/2$. For the third, use $\cos^3a=\frac34\cos a+\frac14\cos3a$. Only the third harmonic survives the average:

$$\kappa_3=\tfrac14c_3\cos3\theta,\qquad c_3=\langle\cos3\phi\rangle=\frac{I_1(b/2)}{I_0(b/2)}.$$

For the fourth, $\cos^4a=\frac38+\frac12\cos2a+\frac18\cos4a$. Neither harmonic is a multiple of three, so both average to zero and $\kappa_4=\frac38-3\left(\frac12\right)^2=-\frac38$. Therefore

$$\ln Z=\frac{x^2}{4}+\frac{c_3\cos3\theta}{24}x^3-\frac{x^4}{64}+\dots,\tag{7}$$

$$\frac{\text{moment along field}}{\mu_\perp}=\frac x2+\frac{c_3\cos3\theta}{8}x^2-\frac{x^3}{16}+\dots\tag{8}$$

The barrier first appears at second order in the field, through $c_3$. That term has opposite effects on the size of the moment for opposite field directions, because $\cos3(\theta+\pi)=-\cos3\theta$. It cancels in a film whose silanols point at random.

## 7. Quantum rotation

Hydrogen is light, so the classical average needs a check. Let $A=\cos\phi$, and let $|n\rangle$ be the torsional states with energies $\epsilon_n$ and thermal weights $p_n$. Since $\langle A\rangle=0$, second-order perturbation of the free energy gives

$$\alpha_{\rm q}=\mu_\perp^2\sum_{nl}|A_{ln}|^2\frac{p_n-p_l}{\epsilon_l-\epsilon_n},$$

where terms with equal energies take their limit $\beta p_n$. Put $y=\beta(\epsilon_l-\epsilon_n)/2$ and $w_{ln}=|A_{ln}|^2(p_n+p_l)/2$. Because $(p_n-p_l)/(p_n+p_l)=\tanh y$,

$$\alpha_{\rm q}=\beta\mu_\perp^2\sum_{nl}w_{ln}\frac{\tanh y}{y},\qquad\sum_{nl}w_{ln}=\langle A^2\rangle=\frac12.$$

The value $1/2$ holds here too, because the thermal probability density keeps the threefold symmetry. Since $\tanh y/y\le1$, the quantum result cannot exceed the classical one.

A lower bound follows from $\coth y\le1/y+y/3$ for $y>0$. To prove this, expand $(1+y^2/3)\sinh y-y\cosh y$. The coefficient of $y^{2j+1}$ is $2j(2j-2)/[3(2j+1)!]$, which is never negative for integer $j\ge0$. Multiplying the inequality by $\tanh y$ gives

$$\frac{\tanh y}{y}\ge1-\frac{y\tanh y}{3}.$$

The remaining sum is a double commutator:

$$\sum_{nl}w_{ln}\,y\tanh y=\frac\beta4\sum_{nl}|A_{ln}|^2(p_n-p_l)(\epsilon_l-\epsilon_n)=\frac\beta4\langle[A,[H,A]]\rangle.$$

With $H=-B\,d^2/d\phi^2+V$, the potential commutes with $A$ and the kinetic term gives $[A,[H,A]]=2B(A')^2=2B\sin^2\phi$. Its mean is $B$, so the sum equals $\beta B/4$. Altogether

$$1-\frac{B}{6k_BT}\le\frac{\alpha_{\rm q}}{\mu_\perp^2/(2k_BT)}\le1\tag{9}$$

for every barrier. At 300 K the reduction is at most $2.83/(6\times25.85)=1.8\%$ of the classical value. Diagonalization gives ratios from 0.982 at 30 meV to 0.985 at 400 meV, inside the bounds. At 400 meV, enlarging the basis of functions $e^{ij\phi}$ from $|j|\le25$ to $|j|\le40$ changes the ratio by less than $10^{-9}$, which is the rounding level of the finite-difference calculation. Quantum mechanics can therefore alter the hopping rate strongly while hardly touching the static polarizability.

## 8. A low-k film

Consider isolated silanols in a porous organosilicate film at 300 K, with $\mu_\perp=1.40$ D, $V_3=30$ meV and $N=0.50$ silanols per nm³. Before their orientational part is added, the film has relative permittivity $\kappa_0=2.50$. (In this section $\kappa$ and $\kappa_0$ are permittivities, the k of "low-k", and not the cumulants of Section 6.) These are rough model values.

One squared debye divided by $4\pi\varepsilon_0$ and by 1 Å³ is an energy of 624 meV. Thus

$$\frac{\alpha}{4\pi\varepsilon_0}=\frac{(1.40)^2\times624}{2\times25.85}\ \text{Å}^3\simeq23.7\ \text{Å}^3,$$

or $2.63\times10^{-39}$ C m²/V. With $\mu_\perp$ held fixed, the $1/T$ law lowers this to 17.7 Å³ at 400 K.

For axes pointing at random, the average response is one third of the trace. The axial entry is zero, so

$$\bar\alpha=\frac{\alpha+\alpha+0}{3}=\frac{\mu_\perp^2}{3k_BT},$$

which is 15.8 Å³. In the Lorentz local-field approximation the film obeys

$$\frac{\kappa-1}{\kappa+2}=\frac{\kappa_0-1}{\kappa_0+2}+\frac{N\bar\alpha}{3\varepsilon_0}=0.3333+0.0330=0.3663.$$

Solving for $\kappa$ gives $(1+2\times0.3663)/(1-0.3663)=2.73$, a rise of 0.23. Without any local-field correction the rise is $N\bar\alpha/\varepsilon_0=0.10$. The factor between them follows from writing $\kappa=-2+3/(1-C)$, where $C=(\kappa-1)/(\kappa+2)$. A change of $C$ from $C_0$ to $C_1$ gives

$$\Delta\kappa=\frac{3(C_1-C_0)}{(1-C_0)(1-C_1)},$$

and the denominator here is 0.42. A silanol on a pore wall does not sit in the uniform surroundings that the Lorentz field assumes. The two figures are estimates, not bounds, and their spread is far larger than the quantum correction.

### Unequal wells

An amorphous wall need not offer three equal wells. Add $-A_1\cos\phi$ to the potential, with $V_3$ held at 30 meV. This term acts like a permanent field along $x$ of strength $X=\beta A_1$, so the response to a further small field is the matrix of second derivatives of (7) at $X$. Along the bias this is $\partial^2\ln Z/\partial x^2$. Across it, in polar coordinates, it is $x^{-1}\partial_x\ln Z+x^{-2}\partial_\theta^2\ln Z$. At $\theta=0$, relative to (2),

$$\frac{\alpha_{xx}}{\alpha}\simeq1+\frac{c_3X}{2}-\frac{3X^2}{8},\qquad
\frac{\alpha_{yy}}{\alpha}\simeq1-\frac{c_3X}{2}-\frac{X^2}{8}.$$

For $A_1=10$ meV, $X=0.387$ and $c_3=0.279$. The series gives 0.998 and 0.927, and direct integration gives 0.995 and 0.929. Along the bias the two corrections nearly cancel, so that one component hides the disturbance. The mean, 0.962, shows it.

For $A_1=50$ meV the series no longer applies. The slope of the potential, in meV, is $\sin\phi\,(185-180\sin^2\phi)$. Its bracket is positive everywhere, so a single well remains. Direct integration gives 0.373 along the bias, 0.539 across it and 0.456 for the mean.

### Strong fields and neighbours

An applied field of 1 MV/cm with the Lorentz factor $(\kappa+2)/3=1.58$ gives $\mu_\perp E=4.6$ meV and $x=0.178$. By (8), a field along a well changes the moment by $c_3x/4=1.2\%$ at second order and $-x^2/8=-0.4\%$ at third, both relative to the linear moment. For evenly spread silanols the spacing is about $N^{-1/3}=1.26$ nm. The turning components of two dipoles at that distance interact by at most 1.2 meV without screening, about 5% of $k_BT$. The coupling grows as the inverse cube of distance. Silanols placed at random have their nearest neighbour at 0.70 nm on average, where the limit is about 7 meV, more than a quarter of $k_BT$. The model therefore assumes well-separated silanols and does not cover clustered ones.

### The real film

Porous organosilicate films have permittivities of roughly 2 to 3, and silanols form in them when processing removes organic groups. One assumption that can fail in such a film is the equality of the three wells, because hydrogen bonds and uneven pore walls favour particular directions. If every silanol had the 50 meV onefold term, its contribution $0.0330$ would fall to $0.456\times0.0330=0.0150$, and the Lorentz estimate of the rise in $\kappa$ would drop from 0.23 to 0.10. Silanols also bind water, whose own dipoles are not counted here. The model therefore describes the orientational part of isolated silanols in a dry film, not the full effect of moisture.

## 9. Use in a calculation

Equation (2) needs no value for the barrier, only the assurance that it is low enough for $\omega\tau\ll1$. The other conditions are equivalent wells, $x\ll1$, $B\ll6k_BT$ and weak coupling between silanols. If the wells differ and the field is still held much longer than the hopping time, evaluate (1) with the actual $V(\phi)$ on a uniform grid over the full circle, then take one third of the trace for random axes. If $\omega\tau$ is not small, use (6) for equivalent wells with barriers well above $k_BT$, and take $\tau$ from measurement or from a rate that includes tunnelling and friction, since (5) alone can be wrong by several times. Keep the local-field factor out of $\alpha$ and apply it once, when the permittivity is formed. The numerical output below lists the values for the example.

## Calculated quantities

```
temperature: 300 K; kB T: 25.85 meV
mu_perp: 1.40 D; barrier V3: 30 meV
O-H length: 0.096 nm; Si-O-H angle: 117 deg
largest deviation of reduced response from 1/2: 6.3e-08
twofold test potential, reduced xx, yy: 0.798, 0.202
in-plane polarizability volume: 23.66 A^3
in-plane polarizability (SI): 2.633e-39 C m^2/V
random-axis mean volume: 15.77 A^3
in-plane volume at 400 K: 17.75 A^3
silanol density: 0.50 nm^-3; base k: 2.50
base (k-1)/(k+2): 0.3333; silanol part: 0.0330
k with silanols, Lorentz field: 2.735
rise in k, Lorentz field: 0.235
rise in k, no local-field correction: 0.099
rotational constant B: 2.83 meV
quantum reduction, upper bound: 1.83 %
barrier meV | in-well share | in-well A^3 | quantum/classical | tau ps
    30 | 0.2207 | 5.222 | 0.9820 | 0.185
   100 | 0.0844 | 1.998 | 0.9826 | 1.43
   200 | 0.0339 | 0.803 | 0.9835 | 45.9
   400 | 0.0153 | 0.363 | 0.9849 | 7.28e+04
quantum ratio shift, basis |m|<=25 to 40: 4.4e-10
barrier where 2 pi f tau = 1 at 1 MHz: 421 meV
torsional quantum at that barrier: 104 meV
onefold term meV | xx/classical | yy/classical | mean/classical
    10 | 0.995 | 0.929 | 0.962
    50 | 0.373 | 0.539 | 0.456
applied field: 1.0 MV/cm; local factor: 1.578
mu_perp E_local: 4.60 meV; x: 0.178
c3 at the chosen barrier: 0.279
second-order change, field along a well: 1.24 %
third-order reduction: 0.40 %
mean silanol spacing: 1.26 nm
largest unscreened pair coupling there: 1.22 meV
```
